# Why a good two-dimensional channel has a macroscopic localisation length: a program that tests the result

```python
# Result under test: a phase-coherent 2D channel (one valley, two spins, no
# spin-orbit coupling, no magnetic field, no interactions) has the one-loop
# localisation length  xi ~ l * exp(pi*kF*l/2).
# kF: Fermi wave vector, l: mean free path, sigma: sheet conductivity,
# D: diffusion constant, tau: scattering time, L_phi: phase-coherence length.
# Diagram tests use atomic units with band mass 1 and kF = 1.
# The example uses nm, eV, K and cm2/Vs. InP parameters are rough values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import lambertw

rng = np.random.default_rng(7)


def kubo_and_crossed(kf_l):
    """Kubo conductivity and d(sigma)/d(ln L) from disorder Green functions."""
    gamma, e_fermi = 1 / (2 * kf_l), 0.5
    nodes, weights = np.polynomial.legendre.leggauss(600)
    low, high = np.arctan(-e_fermi / gamma), np.pi / 2
    phi = low + (high - low) * (nodes + 1) / 2
    energy = gamma * np.tan(phi)
    # integral d2k/(2 pi)^2 = integral d(energy)/(2 pi) * angular mean
    measure = weights * (high - low) / 2 * gamma / np.cos(phi)**2 / (2 * np.pi)
    k = np.sqrt(np.maximum(2 * (energy + e_fermi), 0))
    cosine = np.cos(2 * np.pi * np.arange(64) / 64)
    q = 0.02 / kf_l
    kq = k[:, None] * q * cosine
    energy_back = energy[:, None] - kq + q**2 / 2
    g_ret = 1 / (-energy + 1j * gamma)
    g_adv_back = 1 / (-energy_back - 1j * gamma)
    norm = np.sum(measure * abs(g_ret)**2)
    pair = np.mean(g_ret[:, None] * g_adv_back, axis=1)
    ladder = np.sum(measure * pair).real / norm
    cooperon = 1 / (norm * (1 - ladder))
    currents = (kq - k[:, None]**2) / 2
    box = np.mean(currents * abs(g_adv_back)**2, axis=1) * abs(g_ret)**2
    vertex = np.sum(measure * box)
    # two spins; integral d2q/(2 pi)^2 / q^2 gives ln(L/l)/(2 pi)
    slope = 2 / (2 * np.pi) * q**2 * cooperon * vertex / (2 * np.pi)
    sigma = 2 / np.pi * np.sum(measure * k**2 / 2 * g_ret.imag**2)
    return sigma, slope, (1 - ladder) / q**2


for test_kfl in (10.0, 40.0):
    sigma_num, slope_num, ladder_num = kubo_and_crossed(test_kfl)
    assert abs(sigma_num / (test_kfl / (2 * np.pi)) - 1) < 0.01
    assert abs(ladder_num / (test_kfl**2 / 2) - 1) < 0.05
    assert abs(slope_num * np.pi**2 + 1) < 0.01
    assert abs(-sigma_num / slope_num / (np.pi * test_kfl / 2) - 1) < 0.01


def reversal_ratio(phase_spread, samples=100):
    """Weight in the reversed wave over that in waves at right angles."""
    side = 16
    site = np.arange(side**2)
    x, y = np.divmod(site, side)
    right = ((x + 1) % side) * side + y
    up = x * side + (y + 1) % side
    directions = [(1, 0), (0, 1), (-1, 0), (0, -1)]
    waves = np.array([np.exp(0.5j * np.pi * (a * x + b * y)) / side
                      for a, b in directions]).T
    times = np.arange(10, 41, 2)
    total = np.zeros((4, 4))
    for _ in range(samples):
        kind = complex if phase_spread else float
        ham = np.zeros((side**2, side**2), dtype=kind)
        for neighbour in (right, up):
            hop = -np.ones(side**2, dtype=kind)
            if phase_spread:
                hop = hop * np.exp(1j * rng.uniform(
                    -phase_spread, phase_spread, side**2))
            ham[site, neighbour] += hop
        ham = ham + ham.conj().T
        ham[site, site] = rng.uniform(-1.5, 1.5, side**2)
        levels, states = eigh(ham)
        overlap = states.conj().T @ waves
        for t in times:
            phases = np.exp(-1j * levels * t)[:, None]
            total += abs(overlap.conj().T @ (phases * overlap))**2
    reverse = np.mean([total[a, (a + 2) % 4] for a in range(4)])
    sideways = np.mean([total[a, (a + s) % 4]
                        for a in range(4) for s in (1, 3)])
    return reverse / sideways


ratio_symmetric = reversal_ratio(0.0)
ratio_broken = reversal_ratio(0.8)
assert abs(ratio_symmetric - 2) < 0.25  # finite sample and speckle noise
assert abs(ratio_broken - 1) < 0.2

# Spin weight of a closed path against its time reverse, random rotations
quat = rng.normal(size=(200000, 4))
quat /= np.linalg.norm(quat, axis=1)[:, None]
a, b, c, d = quat.T
rotation = np.array([[a + 1j * d, c + 1j * b],
                     [-c + 1j * b, a - 1j * d]]).transpose(2, 0, 1)
spin_weight = np.trace(rotation @ rotation, axis1=1, axis2=2).real.mean() / 2
assert abs(spin_weight + 0.5) < 0.01

# Worked example: inputs
kf_l, path = 10.0, 50.0                  # dimensionless, nm
mass, permittivity, gap = 0.08, 12.5, 1.4  # rough InP values, gap in eV
cubic_so = 0.010                         # eV nm^3, rough InP value
width, temperature, field = 10.0, 4.0, 50e-6  # nm, K, T

hbar2_m = sc.hbar**2 / (mass * sc.m_e) / sc.e * 1e18  # eV nm^2
k_fermi = kf_l / path
density = k_fermi**2 / (2 * np.pi)       # nm^-2
box_size = 4000.0                       # nm
integers = np.arange(-150, 151) * 2 * np.pi / box_size
inside = integers[:, None]**2 + integers[None, :]**2 < k_fermi**2
assert abs(2 * inside.sum() / box_size**2 / density - 1) < 0.01

fermi_energy = hbar2_m * k_fermi**2 / 2
velocity = sc.hbar * k_fermi * 1e9 / (mass * sc.m_e)
tau = path * 1e-9 / velocity
diffusion = velocity * path * 1e-9 / 2
mobility = sc.e * tau / (mass * sc.m_e) * 1e4
resistance = sc.h / sc.e**2 / kf_l
drude_resistance = 1 / (density * 1e18 * sc.e * mobility * 1e-4)
assert abs(drude_resistance / resistance - 1) < 1e-6

exponent = np.pi * kf_l / 2
xi = path * 1e-9 * np.exp(exponent)
sigma_num, slope_num, _ = kubo_and_crossed(kf_l)
exponent_num = -sigma_num / slope_num
xi_num = path * 1e-9 * np.exp(exponent_num)
assert abs(np.log(xi_num / xi)) < 0.16  # 1 % of the exponent
assert 0.2 < xi < 0.5
length_unit_g = path * 1e-9 * np.exp(np.pi * (kf_l - 1) / 2)
xi_low = path * 1e-9 * np.exp(0.9 * exponent)
xi_high = path * 1e-9 * np.exp(1.1 * exponent)


# Phase breaking by Nyquist noise; y = kB*T*tau_phi/hbar
def noise_balance(y):
    integral = quad(lambda q: 2 * np.pi * q / (2 * np.pi)**2 / q**2,
                    y**-0.5, 1)[0]
    return y * 2 / (kf_l / (2 * np.pi)) * integral - 1


y_phase = np.exp(lambertw(kf_l).real)
assert abs(brentq(noise_balance, 1.01, 100) / y_phase - 1) < 1e-6
tau_phi = y_phase * sc.hbar / (sc.k * temperature)
l_phi = np.sqrt(diffusion * tau_phi)
correction = 2 / np.pi * np.log(l_phi / (path * 1e-9)) / kf_l
temperature_needed = temperature * (l_phi / xi)**2
assert l_phi < 1e-4 * xi

# Linear spin-orbit splitting of the lowest level of a hard-wall well
beta = cubic_so * (np.pi / width)**2     # eV nm
l_so = hbar2_m**1 / (2 * beta)           # nm
sigma_x = np.array([[0, 1], [1, 0]])


def branch_energy(k, branch):
    ham = hbar2_m * k**2 / 2 * np.eye(2) + beta * k * sigma_x
    return np.linalg.eigvalsh(ham)[branch] - fermi_energy


k_outer, k_inner = [brentq(branch_energy, 0.5 * k_fermi, 1.5 * k_fermi,
                           args=(branch,)) for branch in (0, 1)]
assert abs((k_outer - k_inner) * l_so - 1) < 1e-6

# Magnetic cutoff: lowest eigenvalue of the pair (charge 2e) operator
l_field = np.sqrt(sc.hbar / (2 * sc.e * field))
grid = np.linspace(-2e-5, 2e-5, 2001)
step = grid[1] - grid[0]
potential = (2 * sc.e * field * grid / sc.hbar)**2
lowest = eigh_tridiagonal(2 / step**2 + potential,
                          -np.ones(grid.size - 1) / step**2,
                          eigvals_only=True, select='i',
                          select_range=(0, 0))[0]
assert abs(lowest * l_field**2 - 1) < 0.01

thermal_ratio = sc.k * temperature / sc.e / fermi_energy
confinement = hbar2_m * (np.pi / width)**2 / 2
subband_gap = 3 * confinement
nonparabolic = (confinement + fermi_energy) / gap
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
r_s = mass / (permittivity * bohr_nm * np.sqrt(np.pi * density))
assert subband_gap > fermi_energy

print(f"input kF*l: {kf_l:.0f}")
print(f"input mean free path: {path:.0f} nm")
print(f"input effective mass (rough InP): {mass:.2f} electron masses")
print(f"input relative permittivity (rough InP): {permittivity:.1f}")
print(f"input band gap (rough InP): {gap:.1f} eV")
print(f"input cubic spin-orbit coefficient (rough): {cubic_so:.3f} eV nm^3")
print(f"input well width: {width:.0f} nm")
print(f"input temperature: {temperature:.0f} K")
print(f"input stray magnetic field: {field*1e6:.0f} microtesla")
print(f"Fermi wave vector: {k_fermi:.2f} nm^-1")
print(f"sheet density: {density*1e14:.2e} cm^-2")
print(f"Fermi energy: {fermi_energy:.4f} eV")
print(f"Fermi velocity: {velocity:.2e} m/s")
print(f"scattering time: {tau*1e12:.3f} ps")
print(f"diffusion constant: {diffusion*1e4:.1f} cm2/s")
print(f"mobility: {mobility:.0f} cm2/Vs")
print(f"sheet resistance: {resistance:.0f} ohm")
print(f"exponent pi*kF*l/2: {exponent:.3f}")
print(f"exponential factor: {np.exp(exponent):.2e}")
print(f"localisation length: {xi:.2f} m")
print(f"localisation length: {xi*1e9:.1e} nm")
print(f"exponent from numerical diagrams: {exponent_num:.3f}")
print(f"localisation length from diagrams: {xi_num:.2f} m")
print(f"length where sigma = e^2/h: {length_unit_g:.3f} m")
print(f"localisation length, kF*l 10 % lower: {xi_low:.3f} m")
print(f"localisation length, kF*l 10 % higher: {xi_high:.2f} m")
print(f"localisation length, cutoff length halved: {xi/2:.2f} m")
print(f"localisation length, cutoff length doubled: {2*xi:.2f} m")
print(f"lattice reversal ratio, time reversal kept: {ratio_symmetric:.2f}")
print(f"lattice reversal ratio, time reversal broken: {ratio_broken:.2f}")
print(f"kB*T*tau_phi/hbar: {y_phase:.2f}")
print(f"phase-breaking time: {tau_phi*1e12:.1f} ps")
print(f"phase-coherence length: {l_phi*1e9:.0f} nm")
print(f"conductivity loss at that length: {100*correction:.1f} %")
print(f"temperature for L_phi = xi: {temperature_needed:.1e} K")
print(f"linear spin-orbit coefficient: {beta:.2e} eV nm")
print(f"spin precession length (1 radian): {l_so:.0f} nm")
print(f"mean spin weight for random spin rotations: {spin_weight:.2f}")
print(f"magnetic cutoff length: {l_field*1e9:.0f} nm")
print(f"thermal energy / Fermi energy: {thermal_ratio:.3f}")
print(f"subband spacing: {subband_gap:.3f} eV")
print(f"(confinement + Fermi energy) / gap: {nonparabolic:.3f}")
print(f"interaction parameter r_s: {r_s:.2f}")
print("all good")
```

Printed output:

```
input kF*l: 10
input mean free path: 50 nm
input effective mass (rough InP): 0.08 electron masses
input relative permittivity (rough InP): 12.5
input band gap (rough InP): 1.4 eV
input cubic spin-orbit coefficient (rough): 0.010 eV nm^3
input well width: 10 nm
input temperature: 4 K
input stray magnetic field: 50 microtesla
Fermi wave vector: 0.20 nm^-1
sheet density: 6.37e+11 cm^-2
Fermi energy: 0.0190 eV
Fermi velocity: 2.89e+05 m/s
scattering time: 0.173 ps
diffusion constant: 72.4 cm2/s
mobility: 3798 cm2/Vs
sheet resistance: 2581 ohm
exponent pi*kF*l/2: 15.708
exponential factor: 6.64e+06
localisation length: 0.33 m
localisation length: 3.3e+08 nm
exponent from numerical diagrams: 15.708
localisation length from diagrams: 0.33 m
length where sigma = e^2/h: 0.069 m
localisation length, kF*l 10 % lower: 0.069 m
localisation length, kF*l 10 % higher: 1.60 m
localisation length, cutoff length halved: 0.17 m
localisation length, cutoff length doubled: 0.66 m
lattice reversal ratio, time reversal kept: 1.76
lattice reversal ratio, time reversal broken: 1.00
kB*T*tau_phi/hbar: 5.73
phase-breaking time: 10.9 ps
phase-coherence length: 281 nm
conductivity loss at that length: 11.0 %
temperature for L_phi = xi: 2.9e-12 K
linear spin-orbit coefficient: 9.87e-04 eV nm
spin precession length (1 radian): 483 nm
mean spin weight for random spin rotations: -0.50
magnetic cutoff length: 2566 nm
thermal energy / Fermi energy: 0.018
subband spacing: 0.141 eV
(confinement + Fermi energy) / gap: 0.047
interaction parameter r_s: 0.86
all good
```
